**Crossing of heavy- and light-hole Airy levels under biaxial tension**

The program tests \(F^*=\sqrt2\,[D/(a_1(m_l^{-1/3}-m_h^{-1/3}))]^{3/2}\), the field at which the lowest heavy- and light-hole levels coincide at zero in-plane wavevector, for holes held by a constant field against an impenetrable wall. Here \(D\) is the strain splitting of the band edges, \(m_h\) and \(m_l\) are the masses along the confinement direction, and \(-a_1\) is the first zero of the Airy function Ai. It builds a six-band matrix from angular-momentum operators and asserts that its \(J=3/2\) part gives decoupled holes with the stated masses and strain shifts. Levels are found by diagonalization in a fixed sine basis, and the crossing fields by root search; the assertions cover the Airy energies and moments, the crossing formula, the exponent 3/2 and the level order at half and twice the cancelling field. Under compression, the heavy hole is asserted to be lowest at nine sampled fields. For the model parameters at 0.2% tension, the output gives \(D=13.7\) meV and \(F^*=2.14\) MV/m. Including the split-off band raises this field by 1.5%, and the program asserts that the relative error of the first-order correction shrinks as the strain is reduced.

## Check in Python

```python
"""
Result under test: for holes in a triangular well (hard wall at z=0, potential
energy F*z), the field at which the lowest heavy- and light-hole levels coincide
under biaxial tension eps is
    F* = sqrt(2) * (D / (a1*(ml**(-1/3) - mh**(-1/3))))**1.5,
    D  = 2*Q,  Q = -b*(1 + 2*C12/C11)*eps,
so F* grows as eps**1.5 while the split-off band is far away.
Symbols: mh, ml heavy/light masses along z; a1 = minus the first Airy zero;
b shear deformation potential (negative); g1, g2 Luttinger parameters;
S split-off energy. Hole energies are positive into the valence band.
Hartree atomic units throughout; zero in-plane wavevector.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ai_zeros
from scipy.constants import physical_constants as pc

HARTREE_MEV = pc["Hartree energy in eV"][0] * 1e3
FIELD_MV_M = pc["atomic unit of electric field"][0] / 1e6

g1, g2 = 13.0, 4.0
b, c_ratio, S = -0.07, 0.4, 0.011
eps_main = 0.002
strains = eps_main / 2.0 ** np.arange(4, -1, -1)

mh, ml = 1 / (g1 - 2 * g2), 1 / (g1 + 2 * g2)
a1 = -ai_zeros(1)[0][0]
mass_factor = ml ** (-1 / 3) - mh ** (-1 / 3)


def Q_of(eps):
    return -b * (1 + 2 * c_ratio) * eps


def F_formula(eps):
    return np.sqrt(2) * (2 * Q_of(eps) / (a1 * mass_factor)) ** 1.5


# ---- Six-band matrices from orbital (L=1) and spin operators ----
Lz = np.diag([1.0, 0.0, -1.0])
Lp = np.sqrt(2) * np.diag([1.0, 1.0], 1)
sz = np.diag([1.0, -1.0])
sp = np.array([[0.0, 1.0], [0.0, 0.0]])
L_sigma = np.kron(Lz, sz) + np.kron(Lp, sp.T) + np.kron(Lp.T, sp)
split_off = S * (np.eye(6) - L_sigma) / 3
# Coefficient of kz**2: X,Y orbitals differ from the Z orbital
kin_xy, kin_z = (g1 - 2 * g2) / 2, (g1 + 4 * g2) / 2
kinetic = np.kron(np.diag([kin_xy, kin_z, kin_xy]), np.eye(2))


def strain_matrix(eps):
    """Traceless strain shifts of X, Y, Z orbitals at zero normal stress."""
    e = np.array([eps, eps, -2 * c_ratio * eps])
    shift = -3 * b * (e - e.mean())
    return np.kron(np.diag([shift[0], shift[2], shift[1]]), np.eye(2))


# Projection on J=3/2 must give decoupled heavy and light holes
values, vectors = np.linalg.eigh(L_sigma)
assert np.allclose(values, [-2, -2, 1, 1, 1, 1])
J32 = vectors[:, 2:]
kin4 = J32.T @ kinetic @ J32
str4 = J32.T @ strain_matrix(eps_main) @ J32
assert np.allclose(kin4 @ str4, str4 @ kin4, atol=1e-13)
for k2 in (0.0, 1e-5, 1e-4):
    Qm = Q_of(eps_main)
    expected = np.sort([k2 / (2 * mh) + Qm] * 2 + [k2 / (2 * ml) - Qm] * 2)
    assert np.allclose(np.linalg.eigvalsh(k2 * kin4 + str4), expected,
                       rtol=0, atol=1e-13)

# ---- Fixed sine basis on [0, box]; nothing in it scales with the field ----
N, box = 300, 7500.0
n = np.arange(1, N + 1)
k_sq = (n * np.pi / box) ** 2
diff = n[:, None] - n[None, :]
summ = n[:, None] + n[None, :]
safe = np.where(diff == 0, 1, diff)
Z = box / np.pi**2 * (((-1.0) ** np.abs(diff) - 1) / safe**2
                      - ((-1.0) ** summ - 1) / summ**2)
Z[np.diag_indices(N)] = box / 2


def single_level(mass, F):
    w, v = eigh(np.diag(k_sq / (2 * mass)) + F * Z, subset_by_index=[0, 0])
    return w[0], v[:, 0]


def gap(F, eps):
    """Light minus heavy level in the decoupled model."""
    return single_level(ml, F)[0] - single_level(mh, F)[0] - 2 * Q_of(eps)


# The Jz=+1/2 pair (m=1 spin down, m=0 spin up) is closed in the six-band model
pair, rest = [1, 2], [0, 3, 4, 5]
full = kinetic + strain_matrix(eps_main) + split_off
assert np.allclose(full[np.ix_(pair, rest)], 0)


def gap_split_off(F, eps):
    """Light minus heavy level with the split-off band included."""
    sub = np.ix_(pair, pair)
    H = (np.kron(kinetic[sub], np.diag(k_sq)) + np.kron(np.eye(2), F * Z)
         + np.kron((strain_matrix(eps) + split_off)[sub], np.eye(N)))
    light = eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]
    return light - single_level(mh, F)[0] - Q_of(eps)


def crossing(gap_function, eps):
    root = brentq(lambda x: gap_function(np.exp(x), eps),
                  np.log(1e-8), np.log(3e-5), xtol=1e-11, rtol=1e-12)
    return np.exp(root)


# ---- Airy levels and moments ----
F_main = F_formula(eps_main)
Eh, vh = single_level(mh, F_main)
El, vl = single_level(ml, F_main)
for mass, E, v in ((mh, Eh, vh), (ml, El, vl)):
    assert abs(E / (a1 * (F_main**2 / (2 * mass)) ** (1 / 3)) - 1) < 1e-6
    T = k_sq / (2 * mass)
    assert abs(np.sum(v**2 * T) / (E / 3) - 1) < 1e-5
    assert abs(np.sum(v**2 * T**2) / (E**2 / 5) - 1) < 1e-4
zh, zl = vh @ Z @ vh, vl @ Z @ vl
assert abs(zh / (2 * Eh / (3 * F_main)) - 1) < 1e-5
assert abs(zl / (2 * El / (3 * F_main)) - 1) < 1e-5

# ---- Crossing field and exponent ----
F_num = np.array([crossing(gap, e) for e in strains])
F_ana = F_formula(strains)
assert np.allclose(F_num, F_ana, rtol=2e-6, atol=0)
slopes = np.diff(np.log(F_num)) / np.diff(np.log(strains))
assert np.all(np.abs(slopes - 1.5) < 1e-5)
gap_half, gap_twice = gap(F_main / 2, eps_main), gap(2 * F_main, eps_main)
assert gap_half < 0 < gap_twice
# Compression: the heavy hole stays lowest, no cancellation
assert all(gap(F, -eps_main) > 0 for F in np.geomspace(1e-8, 3e-5, 9))

# ---- Leading split-off correction ----
r = 2 * g2 * ml
e_ratio = 2 / (1 - (ml / mh) ** (1 / 3))
kappa = 1.5 * (1 - 2 * r * e_ratio / 3 + r**2 * e_ratio**2 / 5)
F_so = np.array([crossing(gap_split_off, e) for e in strains])
shift = F_so / F_ana - 1
predicted = kappa * Q_of(strains) / S
deviation = np.abs(shift / predicted - 1)
assert np.all(shift > 0)
assert deviation[0] < 0.02 and np.all(np.diff(deviation) > 0)
slopes_so = np.diff(np.log(F_so)) / np.diff(np.log(strains))
assert abs(slopes_so[0] - 1.5) < abs(slopes_so[-1] - 1.5)

# ---- Numbers for the text ----
D_main = 2 * Q_of(eps_main)
print(f"Luttinger g1, g2 (dimensionless): {g1:.1f}, {g2:.1f}")
print(f"b = {b:.3f} hartree; C12/C11 = {c_ratio:.2f}; S = {S:.4f} hartree")
print(f"heavy mass mh = {mh:.5f}, light mass ml = {ml:.5f} electron masses")
print(f"a1 = {a1:.6f} (dimensionless)")
print(f"mh^(-1/3) = {mh**(-1/3):.5f}, ml^(-1/3) = {ml**(-1/3):.5f} a.u.")
print(f"difference of these = {mass_factor:.5f} a.u.")
print(f"main strain = {100*eps_main:.3f} percent")
print(f"Q = {Q_of(eps_main):.4e} hartree")
print(f"strain splitting D = {D_main:.4e} hartree = "
      f"{D_main*HARTREE_MEV:.3f} meV")
print(f"D/(a1*difference) = {D_main/(a1*mass_factor):.4e} a.u.")
print(f"F* formula = {F_main:.4e} a.u. = {F_main*FIELD_MV_M:.4f} MV/m")
print(f"F* diagonalization = {F_num[-1]:.4e} a.u.")
print(f"heavy confinement energy at F* = {Eh:.4e} hartree")
print(f"light confinement energy at F* = {El:.4e} hartree")
print(f"common level: heavy+Q = {Eh+Q_of(eps_main):.4e}, "
      f"light-Q = {El-Q_of(eps_main):.4e} hartree")
print(f"mean distance heavy = {zh:.1f}, light = {zl:.1f} bohr")
print(f"light minus heavy at F*/2 = {gap_half:.4e} hartree")
print(f"light minus heavy at 2F* = {gap_twice:.4e} hartree")
print("strain(percent)  F* decoupled(a.u.)  F with split-off(a.u.)")
for e, f, fs in zip(strains, F_num, F_so):
    print(f"  {100*e:.4f}   {f:.4e}   {fs:.4e}")
print("local exponents, decoupled:", " ".join(f"{s:.5f}" for s in slopes))
print("local exponents, split-off:", " ".join(f"{s:.5f}" for s in slopes_so))
print(f"r = {r:.5f}, e = {e_ratio:.5f}, kappa = {kappa:.5f} (dimensionless)")
print("strain(percent)  shift found(percent)  shift predicted(percent)")
for e, s, p in zip(strains, shift, predicted):
    print(f"  {100*e:.4f}   {100*s:.4f}   {100*p:.4f}")
print("OK")
```

Running it gives:

```
Luttinger g1, g2 (dimensionless): 13.0, 4.0
b = -0.070 hartree; C12/C11 = 0.40; S = 0.0110 hartree
heavy mass mh = 0.20000, light mass ml = 0.04762 electron masses
a1 = 2.338107 (dimensionless)
mh^(-1/3) = 1.70998, ml^(-1/3) = 2.75892 a.u.
difference of these = 1.04895 a.u.
main strain = 0.200 percent
Q = 2.5200e-04 hartree
strain splitting D = 5.0400e-04 hartree = 13.715 meV
D/(a1*difference) = 2.0550e-04 a.u.
F* formula = 4.1661e-06 a.u. = 2.1423 MV/m
F* diagonalization = 4.1661e-06 a.u.
heavy confinement energy at F* = 8.2161e-04 hartree
light confinement energy at F* = 1.3256e-03 hartree
common level: heavy+Q = 1.0736e-03, light-Q = 1.0736e-03 hartree
mean distance heavy = 131.5, light = 212.1 bohr
light minus heavy at F*/2 = -1.8650e-04 hartree
light minus heavy at 2F* = 2.9605e-04 hartree
strain(percent)  F* decoupled(a.u.)  F with split-off(a.u.)
  0.0125   6.5096e-08   6.5161e-08
  0.0250   1.8412e-07   1.8449e-07
  0.0500   5.2077e-07   5.2283e-07
  0.1000   1.4730e-06   1.4844e-06
  0.2000   4.1661e-06   4.2294e-06
local exponents, decoupled: 1.50000 1.50000 1.50000 1.50000
local exponents, split-off: 1.50143 1.50283 1.50552 1.51053
r = 0.38095, e = 5.26036, kappa = 0.70079 (dimensionless)
strain(percent)  shift found(percent)  shift predicted(percent)
  0.0125   0.1000   0.1003
  0.0250   0.1993   0.2007
  0.0500   0.3958   0.4014
  0.1000   0.7806   0.8027
  0.2000   1.5190   1.6055
OK
```
